# Dipole of an insulating slab when one interior atomic plane moves: test program

```python
"""Result under test: moving one interior atomic plane of an isolated insulating
slab by u along its normal changes the dipole per moved atom by e*Z*u/eps.
Z = bulk Born charge at zero macroscopic field, eps = bulk electronic permittivity
(nuclei clamped). Both come from a periodic bulk calculation; the dipole comes
from a separate self-consistent slab with open boundaries.
Model: two columns of alternating cations and anions per surface cell, so every
layer is neutral; electrons hop along the columns and feel the Hartree potential
of Gaussian-smeared charge sheets. Units: nm, eV, V, charge in units of e.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erf

lattice = 0.42                  # cubic lattice constant, nm
spacing = lattice / 2           # layer spacing
area = lattice**2 / 2           # surface cell: one cation and one anion per layer
half_gap = 4.0                  # on-site energies are +half_gap and -half_gap
hop0, hop_decay = 1.6, 10.0     # eV and 1/nm
smear = 0.05                    # width of the smeared sheet interaction, nm
e_over_eps0 = const.e / const.epsilon_0 * 1e9      # V nm
period = 2 * spacing
MIX, TOL = 0.35, 2e-11


def hopping(distance):
    return hop0 * np.exp(-hop_decay * (distance - spacing))


def slab(layers, shifts=None, field=0.0):
    """Ground state of an isolated slab; shifts maps (column, layer) to u."""
    z = np.tile(spacing * (np.arange(layers) - (layers - 1) / 2), (2, 1))
    for site, u in (shifts or {}).items():
        z[site] += u
    cation = (np.arange(2)[:, None] + np.arange(layers)) % 2 == 0
    core = 2.0 * cation
    h0 = []
    for c in range(2):
        t = hopping(np.diff(z[c]))
        h0.append(np.diag(np.where(cation[c], half_gap, -half_gap))
                  + np.diag(t, 1) + np.diag(t, -1))
    dz = z.ravel()[:, None] - z.ravel()[None, :]
    kernel = (dz * erf(dz / (np.sqrt(2) * smear))
              + smear * np.sqrt(2 / np.pi) * np.exp(-dz**2 / (2 * smear**2)))
    kernel *= e_over_eps0 / (2 * area)
    v = field * z
    occ = layers // 2
    for _ in range(1500):
        band, top, bottom = 0.0, [], []
        number = np.zeros_like(z)
        for c in range(2):
            w, x = np.linalg.eigh(h0[c] + np.diag(v[c]))
            filled = x[:, :occ]
            number[c] = 2 * np.sum(filled**2, axis=1)
            band += 2 * np.sum(filled * (h0[c] @ filled))
            top.append(w[occ - 1])
            bottom.append(w[occ])
        q = core - number
        v_new = (kernel @ q.ravel()).reshape(z.shape) + field * z
        error = np.max(np.abs(v_new - v))
        if error < TOL * max(1, layers):
            break
        v = v + MIX * (v_new - v)
    else:
        raise RuntimeError("slab self-consistency not reached")
    gap = min(bottom) - max(top)
    assert gap > 0
    dipole = np.sum(q * z)
    enthalpy = band - 0.5 * q.ravel() @ kernel @ q.ravel() - field * dipole
    return {"p": dipole, "H": enthalpy, "v": v_new, "gap": gap, "q": q}


nk = 400
k = 2 * np.pi * np.arange(nk) / (nk * period)


def bulk(u):
    """Periodic crystal, zero macroscopic field; the cation of column 0 moved by u."""
    z = np.array([[u, spacing], [0.0, spacing]])
    onsite = half_gap * np.array([[1, -1], [-1, 1]])
    core = np.array([[2.0, 0.0], [0.0, 2.0]])
    g = 2 * np.pi * np.arange(1, 41) / period
    dz = z.ravel()[:, None] - z.ravel()[None, :]
    kernel = -2 * e_over_eps0 / (area * period) * np.sum(
        np.cos(dz[..., None] * g) * np.exp(-(g * smear)**2 / 2) / g**2, axis=-1)
    v = np.zeros((2, 2))
    for _ in range(1000):
        number, states = np.zeros((2, 2)), []
        for c in range(2):
            r = z[c, 1] - z[c, 0]
            off = hopping(r) + hopping(period - r) * np.exp(-1j * k * period)
            h = np.zeros((nk, 2, 2), complex)
            h[:, 0, 0], h[:, 1, 1] = onsite[c] + v[c]
            h[:, 0, 1], h[:, 1, 0] = off, off.conj()
            w, x = np.linalg.eigh(h)
            number[c] = 2 * np.mean(np.abs(x[:, :, 0])**2, axis=0)
            states.append((w, x))
        v_new = (kernel @ (core - number).ravel()).reshape(2, 2)
        if np.max(np.abs(v_new - v)) < TOL:
            break
        v = v + MIX * (v_new - v)
    else:
        raise RuntimeError("bulk self-consistency not reached")
    loops = []
    for c in range(2):
        a = states[c][1][:, :, 0]
        phase = np.exp(-1j * (k[1] - k[0]) * z[c])
        loops.append(np.prod(np.sum(a.conj() * np.roll(a, -1, axis=0) * phase, axis=1)))
    return z, states, np.array(loops), core - number


# Bulk Born charge from the change of Berry phase
du = 1e-4
loop_plus, loop_minus = bulk(du)[2], bulk(-du)[2]
centre_change = -np.angle(loop_plus / loop_minus) * period / (2 * np.pi)
born = (2.0 * 2 * du - 2 * np.sum(centre_change)) / (2 * du)

# Bulk permittivity from interband position matrix elements
z0, states0, _, q_bulk = bulk(0.0)
polarizability = 0.0
for c in range(2):
    w, x = states0[c]
    r = z0[c, 1] - z0[c, 0]
    # derivative of the Hamiltonian with site positions in the phases,
    # transformed back to the phase convention of the stored eigenvectors
    d_off = 1j * (r * hopping(r)
                  - (period - r) * hopping(period - r) * np.exp(-1j * k * period))
    val, con = x[:, :, 0], x[:, :, 1]
    velocity = (con[:, 0].conj() * d_off * val[:, 1]
                + con[:, 1].conj() * d_off.conj() * val[:, 0])
    energy = w[:, 1] - w[:, 0]
    polarizability += 4 * np.mean(np.abs(velocity)**2 / energy**3)
eps = 1 + e_over_eps0 * polarizability / (area * period)
predicted = born / eps

# Slab response, computed without any bulk quantity
layers, mid = 24, 12


def slope(n, sites):
    plus = slab(n, {s: du for s in sites})
    minus = slab(n, {s: -du for s in sites})
    return (plus["p"] - minus["p"]) / (2 * du), (plus["v"] - minus["v"]) / (2 * du)


rest = slab(layers)
assert abs(rest["p"]) < 1e-7
direct, dv = slope(layers, [(0, mid)])
assert abs(direct / predicted - 1) < 2e-4
assert abs(direct / born - 1) > 0.2          # the unscreened charge must fail

# No field away from the moved plane; potential step follows from the dipole
left, right = dv[:, :6], dv[:, 19:]
step_slope = -(right.mean() - left.mean())   # V per nm of displacement
assert np.ptp(left) < 2e-3 * step_slope and np.ptp(right) < 2e-3 * step_slope
assert abs(step_slope / (e_over_eps0 / area * predicted) - 1) < 2e-3

# Interior field in an external field
field = 0.05                                 # V/nm
v_diff = (slab(layers, field=field)["v"] - slab(layers, field=-field)["v"]) / 2
inner = (v_diff[:, mid + 2] - v_diff[:, mid - 2]).mean() / (4 * spacing)
assert abs(field / inner / eps - 1) < 5e-4

# Force per external field from total energies only
H = {(a, b): slab(layers, {(0, mid): a * du}, b * field)["H"]
     for a in (1, -1) for b in (1, -1)}
force_slope = -(H[1, 1] - H[1, -1] - H[-1, 1] + H[-1, -1]) / (4 * du * field)
assert abs(force_slope / predicted - 1) < 5e-4

# Sum rule: opposite anion coefficient, no dipole from a rigid neutral layer
anion = slope(layers, [(1, mid)])[0]
rigid = slope(layers, [(0, mid), (1, mid)])[0]
assert abs(anion / predicted + 1) < 2e-4
assert abs(rigid) < 2e-4 * predicted

# Where the interior begins
depth = [slope(layers, [(j % 2, j)])[0] / predicted - 1 for j in range(6)]
thin = {n: slope(n, [((n // 2) % 2, n // 2)])[0] / predicted - 1 for n in (4, 6, 8, 12)}
assert abs(depth[5]) < 0.01 and abs(depth[5]) < abs(depth[0])

# Worked example and sizes of neglected effects
u = 0.005                                    # nm
p_linear = predicted * u
p_full = slab(layers, {(0, mid): u})["p"] - rest["p"]
nonlinear = p_full / p_linear - 1
assert abs(nonlinear) < 0.05
step = e_over_eps0 * p_linear / area
assert step < rest["gap"]
debye = 1e-21 / const.c
ext = 0.5                                    # V/nm, equal to 5 MV/cm
quantum, mass, temp = 0.050 * const.e, 24.3 * const.atomic_mass, 300.0
omega = quantum / const.hbar
u_rms = np.sqrt(const.hbar / (2 * mass * omega)
                / np.tanh(quantum / (2 * const.k * temp))) * 1e9
patch = 10.0 * 10.0                          # nm^2
noise = e_over_eps0 / area * predicted * u_rms * np.sqrt(2 * layers * area / patch)

print(f"lattice constant: {lattice:.2f} nm")
print(f"layer spacing: {spacing:.2f} nm")
print(f"surface cell area: {area:.4f} nm^2")
print(f"on-site energies: +/- {half_gap:.1f} eV")
print(f"hopping at rest: {hop0:.1f} eV")
print(f"hopping decay constant: {hop_decay:.1f} 1/nm")
print(f"sheet smearing width: {smear:.2f} nm")
print(f"layers in slab: {layers}")
print(f"film thickness, layers x spacing: {layers * spacing:.2f} nm")
print(f"slab gap: {rest['gap']:.3f} eV")
print(f"static cation charge in bulk: {q_bulk[0, 0]:.4f} e")
print(f"bulk Born charge Z*: {born:.5f}")
print(f"bulk electronic permittivity: {eps:.5f}")
print(f"predicted Z*/eps: {predicted:.5f}")
print(f"slab dipole derivative, direct: {direct:.5f} e")
print(f"slab force per external field, from energies: {force_slope:.5f} e")
print(f"external/interior field ratio in slab: {field / inner:.5f}")
print(f"anion dipole derivative: {anion:.5f} e")
print(f"rigid layer dipole derivative: {rigid:.1e} e")
for j, value in enumerate(depth):
    print(f"deviation, cation in layer {j + 1} from surface: {100 * value:.4f} %")
for n, value in thin.items():
    print(f"deviation, central cation of {n}-layer slab: {100 * value:.4f} %")
print(f"example displacement: {1000 * u:.1f} pm")
print(f"unscreened dipole Z*u: {1000 * born * u:.3f} e pm")
print(f"dipole change per atom: {1000 * p_linear:.3f} e pm")
print(f"same dipole change: {p_linear * 1e-9 * const.e / debye:.4f} D")
print(f"potential step across film: {step:.4f} V")
print(f"potential step if unscreened: {step * eps:.4f} V")
print(f"nonlinear deviation at this displacement: {100 * nonlinear:.4f} %")
print(f"potential step / gap: {step / rest['gap']:.4f}")
print(f"external field in force example: {10 * ext:.1f} MV/cm")
print(f"interior field: {10 * ext / eps:.3f} MV/cm")
print(f"voltage across film in that field: {ext / eps * layers * spacing:.3f} V")
print(f"force on interior cation: {predicted * ext:.4f} eV/nm")
print(f"rough phonon quantum: {1000 * quantum / const.e:.0f} meV")
print(f"temperature: {temp:.0f} K")
print(f"thermal rms displacement of one cation: {1000 * u_rms:.2f} pm")
print(f"averaging patch area: {patch:.0f} nm^2")
print(f"rough thermal noise of step over patch: {noise:.4f} V")
rough_born, rough_eps = 2.0, 3.0
print(f"rough MgO values Z*, eps: {rough_born:.0f}, {rough_eps:.0f}")
print(f"ratio from rough MgO values: {rough_born / rough_eps:.2f}")
print(f"model ratio / rough MgO ratio: {predicted * rough_eps / rough_born:.2f}")
print("all good")
```

It prints:

```
lattice constant: 0.42 nm
layer spacing: 0.21 nm
surface cell area: 0.0882 nm^2
on-site energies: +/- 4.0 eV
hopping at rest: 1.6 eV
hopping decay constant: 10.0 1/nm
sheet smearing width: 0.05 nm
layers in slab: 24
film thickness, layers x spacing: 5.04 nm
slab gap: 8.010 eV
static cation charge in bulk: 1.8803 e
bulk Born charge Z*: 2.43540
bulk electronic permittivity: 2.27639
predicted Z*/eps: 1.06985
slab dipole derivative, direct: 1.06985 e
slab force per external field, from energies: 1.06985 e
external/interior field ratio in slab: 2.27639
anion dipole derivative: -1.06985 e
rigid layer dipole derivative: 1.8e-11 e
deviation, cation in layer 1 from surface: 37.8550 %
deviation, cation in layer 2 from surface: -3.1804 %
deviation, cation in layer 3 from surface: 0.5199 %
deviation, cation in layer 4 from surface: -0.0680 %
deviation, cation in layer 5 from surface: 0.0093 %
deviation, cation in layer 6 from surface: -0.0016 %
deviation, central cation of 4-layer slab: -2.6909 %
deviation, central cation of 6-layer slab: 0.4514 %
deviation, central cation of 8-layer slab: -0.0585 %
deviation, central cation of 12-layer slab: -0.0014 %
example displacement: 5.0 pm
unscreened dipole Z*u: 12.177 e pm
dipole change per atom: 5.349 e pm
same dipole change: 0.2569 D
potential step across film: 1.0975 V
potential step if unscreened: 2.4982 V
nonlinear deviation at this displacement: -0.7945 %
potential step / gap: 0.1370
external field in force example: 5.0 MV/cm
interior field: 2.196 MV/cm
voltage across film in that field: 1.107 V
force on interior cation: 0.5349 eV/nm
rough phonon quantum: 50 meV
temperature: 300 K
thermal rms displacement of one cation: 4.80 pm
averaging patch area: 100 nm^2
rough thermal noise of step over patch: 0.2167 V
rough MgO values Z*, eps: 2, 3
ratio from rough MgO values: 0.67
model ratio / rough MgO ratio: 1.60
all good
```
